# Quarter-Wave Mirrors and Standing-Wave Gain in a Vertical-Cavity Laser: a program that tests the result

```python
"""
RESULT UNDER TEST
A quarter-wave stack (indices n_high > n_low, centre frequency w0, vacuum
wavelength lam0) has a gap of fractional frequency width
    (4/pi) arcsin((n_high - n_low)/(n_high + n_low)).
Its penetration depth c*tau/(2 n_in), tau = d(phase)/d(frequency), is
    lam0 n_high n_low / (4 n_in^2 (n_high - n_low))   low-index layer first,
    lam0 / (4 (n_high - n_low))                       high-index layer first.
A gain layer of thickness d, centred a distance z from an antinode of a
standing wave with wavenumber k, has its gain multiplied by
    1 + cos(2 k z) sin(k d)/(k d), which tends to 2 for a thin layer at z = 0.
Symbols: E electric field, F = E'/(i k0) magnetic field, k0 = frequency/c,
time factor exp(-i w t). Lengths in nm; gain and absorption in 1/nm inside.
Material parameters are rough values typical of GaAs/AlAs-type lasers.
"""
import cmath
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq, newton, root
from scipy.special import jn_zeros

LAM0 = 980.0
N_HIGH, N_LOW, N_AIR = 3.5, 3.0, 1.0
PAIRS_TOP, PAIRS_BOTTOM = 20, 30
K0 = 2 * np.pi / LAM0
D_HIGH, D_LOW = LAM0 / (4 * N_HIGH), LAM0 / (4 * N_LOW)
L_CAV = LAM0 / N_HIGH
K_CAV = N_HIGH * K0
PER_CM = 1e7                                   # 1/nm expressed in 1/cm
HC = const.h * const.c / const.e * 1e9         # eV nm
OMEGA0 = 2 * np.pi * const.c / (LAM0 * 1e-9)   # rad/s


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- gap width: formula against plane-wave diagonalization ----------
def gap_formula(nh, nl):
    return 4 / np.pi * np.arcsin((nh - nl) / (nh + nl))


def gap_edges_planewave(nh, nl, m_max=80):
    """Lowest two modes at the zone edge, as frequency / centre frequency."""
    period = 0.25 * (1 / nh + 1 / nl)          # lam0 = 1
    fill = nl / (nh + nl)
    m = np.arange(-m_max, m_max)
    wave = 2 * np.pi / period * (m + 0.5)
    order = np.arange(2 * m_max)
    coeff = (nh**2 - nl**2) * fill * np.sinc(order * fill)
    coeff[0] += nl**2
    k_squared = eigh(np.diag(wave**2), toeplitz(coeff), eigvals_only=True)
    return np.sqrt(k_squared[:2]) / (2 * np.pi)


for nh, nl in [(N_HIGH, N_LOW), (3.5, 1.5), (2.3, 1.45)]:
    low_edge, high_edge = gap_edges_planewave(nh, nl)
    assert abs(high_edge - low_edge - gap_formula(nh, nl)) < 1e-4
    assert abs(0.5 * (high_edge + low_edge) - 1) < 1e-4
edges = gap_edges_planewave(N_HIGH, N_LOW)
width = gap_formula(N_HIGH, N_LOW)
width_nm = LAM0 * width / (1 - width**2 / 4)
assert close(LAM0 / edges[0] - LAM0 / edges[1], width_nm, 2e-3)


# ---------- layered structures ----------
def fields_at_entrance(k, layers, n_exit):
    """Carry an outgoing wave in the exit medium back to the entrance."""
    e, f = 1.0 + 0j, n_exit + 0j
    for n, d in reversed(layers):
        c, s = cmath.cos(n * k * d), cmath.sin(n * k * d)
        e, f = c * e - 1j * s / n * f, -1j * n * s * e + c * f
    return e, f


def reflection(k, layers, n_in, n_exit):
    e, f = fields_at_entrance(k, layers, n_exit)
    return (n_in * e - f) / (n_in * e + f)


def reflectivity_formula(pairs, n_exit):
    y = n_exit / N_HIGH * (N_LOW / N_HIGH) ** (2 * pairs)
    return ((1 - y) / (1 + y)) ** 2


# ---------- mirror delay: formula against numerical phase slope ----------
def phase_slope(layers_of_k, n_in, n_exit, h=1e-5):
    """Frequency times d(phase)/d(frequency) at the centre."""
    up = reflection(K0 * (1 + h), layers_of_k(K0 * (1 + h)), n_in, n_exit)
    down = reflection(K0 * (1 - h), layers_of_k(K0 * (1 - h)), n_in, n_exit)
    return cmath.phase(up / down) / (2 * h)


for nh, nl, n_in in [(3.5, 3.0, 3.5), (3.5, 3.0, 1.0), (2.3, 1.45, 1.8)]:
    low, high = (nl, LAM0 / (4 * nl)), (nh, LAM0 / (4 * nh))
    depth_low_first = (LAM0 * nh * nl / (4 * n_in**2 * (nh - nl)))
    depth_high_first = LAM0 / (4 * (nh - nl))
    for stack, depth, sign in [([low, high] * 100, depth_low_first, 1),
                               ([high, low] * 100, depth_high_first, -1)]:
        slope = phase_slope(lambda k: stack, n_in, 1.5)
        assert close(slope / (2 * n_in * K0), depth, 1e-4)
        assert abs(reflection(K0, stack, n_in, 1.5) - sign) < 1e-6

depth = LAM0 * N_LOW / (4 * N_HIGH * (N_HIGH - N_LOW))
delay_fs = 2 * N_HIGH * depth * 1e-9 / const.c * 1e15
period = D_HIGH + D_LOW
decay_length = period / (2 * np.log(N_HIGH / N_LOW))


# ---------- Maxwell's equations integrated through the bottom mirror ----------
def integrate_mirror(pairs, n_exit):
    """Return E, F at entrance, energy and n|E|^2 integrals, |E| per pair."""
    state = np.array([1, n_exit, 0, 0], dtype=complex)
    amplitudes = [1.0]
    for _ in range(pairs):
        for n, d in [(N_HIGH, D_HIGH), (N_LOW, D_LOW)]:
            def rhs(z, y, n=n):
                e2, f2 = abs(y[0]) ** 2, abs(y[1]) ** 2
                return np.array([1j * K0 * y[1], 1j * K0 * n**2 * y[0],
                                 -(n**2 * e2 + f2) / 2, -n * e2])
            state = solve_ivp(rhs, (0, -d), state, method="DOP853",
                              rtol=1e-10, atol=1e-12).y[:, -1]
        amplitudes.append(abs(state[0]))
    return state, amplitudes


(e_in, f_in, energy, overlap), amplitudes = integrate_mirror(PAIRS_BOTTOM,
                                                             N_HIGH)
incident = abs(e_in + f_in / N_HIGH) ** 2 / 4
r_ode = abs((N_HIGH * e_in - f_in) / (N_HIGH * e_in + f_in)) ** 2
r_bottom = reflectivity_formula(PAIRS_BOTTOM, N_HIGH)
r_top = reflectivity_formula(PAIRS_TOP, N_AIR)
assert close(1 - r_ode, 1 - r_bottom, 1e-4)
assert close(amplitudes[-2] / amplitudes[-1], N_LOW / N_HIGH, 1e-6)
depth_energy = energy.real / (2 * N_HIGH**2 * incident)
assert close(depth_energy, depth, 1e-3)        # finite stack: about 1e-4
absorb_per_alpha = (LAM0 * (N_HIGH**2 + N_LOW**2)
                    / (2 * N_HIGH * (N_HIGH**2 - N_LOW**2)))
assert close(overlap.real / (N_HIGH * incident), absorb_per_alpha, 1e-3)
top_stack = [(N_LOW, D_LOW), (N_HIGH, D_HIGH)] * PAIRS_TOP
r_top_direct = abs(reflection(K0, top_stack, N_HIGH, N_AIR)) ** 2
assert close(1 - r_top_direct, 1 - r_top, 1e-6)


# ---------- complete laser ----------
def laser_layers(wells, gain=0.0, loss=0.0, well_index=N_HIGH,
                 shift_high=0.0, shift_low=0.0):
    """wells: list of (centre, thickness), centre measured from mid-cavity."""
    imag_loss = 0.5j * loss / K0
    high = N_HIGH + shift_high + imag_loss
    low = N_LOW + shift_low + imag_loss
    active = well_index + shift_high + imag_loss - 0.5j * gain / K0
    pair = [(low, D_LOW), (high, D_HIGH)]
    cavity, edge = [], -L_CAV / 2
    for centre, thick in wells:
        cavity += [(high, centre - thick / 2 - edge), (active, thick)]
        edge = centre + thick / 2
    cavity.append((high, L_CAV / 2 - edge))
    return (pair * PAIRS_TOP)[::-1] + cavity + pair * PAIRS_BOTTOM


def outgoing_mismatch(k, layers):
    """Zero when only outgoing waves exist on both sides."""
    e, f = fields_at_entrance(k, layers, N_HIGH)
    return f + N_AIR * e


def cold_mode(layers):
    """Complex resonance frequency divided by the centre frequency."""
    s = newton(lambda q: outgoing_mismatch(q * K0, layers), 1 - 1e-5j,
               tol=1e-12, maxiter=100)
    assert abs(s - 1) < 0.02
    return s


def enhancement(wells):
    total = sum(d for _, d in wells)
    return sum(d * (1 + np.cos(2 * K_CAV * z) * np.sin(K_CAV * d)
                    / (K_CAV * d)) for z, d in wells) / total


MIRROR_LOSS = -np.log(r_top * r_bottom)


def threshold_gain(wells, **options):
    """Gain at which the whole structure has a real-frequency resonance."""
    total = sum(d for _, d in wells)
    guess = MIRROR_LOSS / (2 * total)
    lam_start = LAM0 / cold_mode(laser_layers(wells, **options)).real

    def mismatch(v):
        lam = lam_start + 0.05 * v[0]
        return outgoing_mismatch(2 * np.pi / lam, laser_layers(
            wells, gain=guess * v[1], **options))
    scale = abs(mismatch([0.0, 0.0]))

    def residual(v):
        value = mismatch(v) / scale
        return [value.real, value.imag]
    solution = root(residual, [0.0, 1.0], tol=1e-11)
    assert np.linalg.norm(residual(solution.x)) < 1e-6
    assert solution.x[1] > 0
    return guess * solution.x[1]


half_wave = np.pi / K_CAV
WELL = 8.0
layer_cases = [
    ("8 nm at antinode", [(0.0, WELL)]),
    ("70 nm at antinode", [(0.0, 70.0)]),
    ("half wave at antinode", [(0.0, half_wave)]),
    ("8 nm midway to node", [(half_wave / 4, WELL)]),
    ("60 nm at node", [(half_wave / 2, 60.0)]),
]
case_results = []
for name, wells in layer_cases:
    found = MIRROR_LOSS / (2 * wells[0][1] * threshold_gain(wells))
    assert close(found, enhancement(wells), 5e-3)
    case_results.append((name, enhancement(wells), found))
assert abs(enhancement([(0.0, 0.1)]) - 2) < 1e-5

SPACING = 18.0
three_wells = [(-SPACING, WELL), (0.0, WELL), (SPACING, WELL)]
total_well = 3 * WELL
xi_three = enhancement(three_wells)
g_formula = MIRROR_LOSS / (2 * total_well * xi_three)
g_full = threshold_gain(three_wells)
assert close(g_full, g_formula, 5e-3)

# photon lifetime: complex resonance against effective cavity length
length_eff = L_CAV + 2 * depth
life_formula = 2 * N_HIGH * length_eff * 1e-9 / (const.c * MIRROR_LOSS)
life_pole = -1 / (2 * cold_mode(laser_layers([])).imag * OMEGA0)
assert close(life_pole, life_formula, 1e-2)

# ---------- neglected effects, sized with rough parameters ----------
ALPHA = 10.0 / PER_CM
loss_absorb = 2 * ALPHA * L_CAV + 2 * ALPHA * absorb_per_alpha
g_absorb_formula = (MIRROR_LOSS + loss_absorb) / (2 * total_well * xi_three)
g_absorb = threshold_gain(three_wells, loss=ALPHA)
assert close(g_absorb, g_absorb_formula, 1e-2)

WELL_INDEX = 3.6
g_index = threshold_gain(three_wells, well_index=WELL_INDEX)

SLOPE_HIGH, SLOPE_LOW = -5.0e-4, -2.5e-4       # dn/dlambda, 1/nm


def edge_function(lam, use_dispersion):
    step = (lam - LAM0) * use_dispersion
    nh, nl = N_HIGH + SLOPE_HIGH * step, N_LOW + SLOPE_LOW * step
    a, b = 2 * np.pi * nh * D_HIGH / lam, 2 * np.pi * nl * D_LOW / lam
    return (1 + np.cos(a) * np.cos(b)
            - 0.5 * (nh / nl + nl / nh) * np.sin(a) * np.sin(b))


def gap_in_ev(use_dispersion):
    short = brentq(edge_function, 0.92 * LAM0, LAM0, args=(use_dispersion,))
    long = brentq(edge_function, LAM0, 1.10 * LAM0, args=(use_dispersion,))
    return HC / short - HC / long


def dispersive_stack(k):
    step = 2 * np.pi / k - LAM0
    return [(N_LOW + SLOPE_LOW * step, D_LOW),
            (N_HIGH + SLOPE_HIGH * step, D_HIGH)] * 100


gap_ev = width * HC / LAM0
assert close(gap_in_ev(0), gap_ev, 1e-6)
gap_dispersive = gap_in_ev(1)
delay_dispersive = phase_slope(dispersive_stack, N_HIGH, N_HIGH) / OMEGA0 * 1e15
assert gap_dispersive < gap_ev and delay_dispersive > delay_fs

HEATING = 50.0                                  # K
DNDT_HIGH, DNDT_LOW = 3.0e-4, 1.5e-4            # 1/K
DEDT = -0.4e-3                                  # gain peak, eV/K
warm = cold_mode(laser_layers([], shift_high=DNDT_HIGH * HEATING,
                              shift_low=DNDT_LOW * HEATING))
mode_shift = LAM0 / warm.real - LAM0 / cold_mode(laser_layers([])).real
gain_shift = HC / (HC / LAM0 + DEDT * HEATING) - LAM0
assert 0 < mode_shift < gain_shift

RADIUS = 2500.0                                 # hard-wall aperture, nm
k_side = jn_zeros(0, 1)[0] / RADIUS
aperture_shift = LAM0 - LAM0 / np.sqrt(1 + (k_side / K_CAV) ** 2)

# ---------- printed numbers ----------
show("Centre wavelength", LAM0, 0, "nm")
show("High index (rough)", N_HIGH, 1, "")
show("Low index (rough)", N_LOW, 1, "")
show("High-index layer thickness", D_HIGH, 2, "nm")
show("Low-index layer thickness", D_LOW, 2, "nm")
show("Centre photon energy", HC / LAM0, 4, "eV")
show("Index ratio (nH-nL)/(nH+nL)", (N_HIGH - N_LOW) / (N_HIGH + N_LOW), 5, "")
show("Fractional gap width, formula", width, 5, "")
show("Fractional gap width, plane waves", edges[1] - edges[0], 5, "")
show("Gap width", gap_ev, 4, "eV")
show("Gap width in wavelength", width_nm, 1, "nm")
show("Penetration depth, formula", depth, 1, "nm")
show("Penetration depth, stored energy", depth_energy, 1, "nm")
show("1/e intensity length", decay_length, 1, "nm")
show("Depth if high-index layer first", LAM0 / (4 * (N_HIGH - N_LOW)), 1, "nm")
show("Mirror delay", delay_fs, 2, "fs")
show("Top mirror pairs", PAIRS_TOP, 0, "")
show("Bottom mirror pairs", PAIRS_BOTTOM, 0, "")
show("Top mirror 1-R", 100 * (1 - r_top), 4, "%")
show("Bottom mirror 1-R", 100 * (1 - r_bottom), 4, "%")
show("ln(1/(R1 R2))", MIRROR_LOSS, 6, "")
show("Cavity length", L_CAV, 1, "nm")
show("Effective length with both mirrors", length_eff, 1, "nm")
show("Photon lifetime, formula", life_formula * 1e12, 3, "ps")
show("Photon lifetime, complex resonance", life_pole * 1e12, 3, "ps")
show("x = k d for one 8 nm well", K_CAV * WELL, 4, "")
for name, formula, found in case_results:
    print(f"Enhancement, {name}: formula {formula:.4f}, threshold {found:.4f}")
show("Well spacing, centre to centre", SPACING, 0, "nm")
show("Enhancement, three wells", xi_three, 4, "")
show("Threshold gain, formula", g_formula * PER_CM, 1, "cm^-1")
show("Threshold gain, full structure", g_full * PER_CM, 1, "cm^-1")
show("Threshold gain if enhancement were 1", g_formula * xi_three * PER_CM, 1,
     "cm^-1")
show("Absorption assumed (rough)", ALPHA * PER_CM, 0, "cm^-1")
show("Absorption of one mirror", 100 * ALPHA * absorb_per_alpha, 4, "%")
show("Threshold with absorption, formula", g_absorb_formula * PER_CM, 1, "cm^-1")
show("Threshold with absorption, full", g_absorb * PER_CM, 1, "cm^-1")
show("Well index tried (rough)", WELL_INDEX, 1, "")
show("Threshold with that well index", g_index * PER_CM, 1, "cm^-1")
print(f"Index slopes (rough), high and low: {SLOPE_HIGH:.1e}, {SLOPE_LOW:.1e} nm^-1")
show("Gap width with dispersion", gap_dispersive, 4, "eV")
show("Mirror delay with dispersion", delay_dispersive, 2, "fs")
show("Heating", HEATING, 0, "K")
print(f"dn/dT (rough), high and low: {DNDT_HIGH:.1e}, {DNDT_LOW:.1e} K^-1")
show("Gain-peak energy slope (rough)", DEDT * 1e3, 1, "meV/K")
show("Mode shift on heating, without dispersion", mode_shift, 2, "nm")
show("Gain-peak shift on heating", gain_shift, 2, "nm")
show("Aperture radius", RADIUS, 0, "nm")
show("Blue shift from finite aperture, uniform cavity index", aperture_shift, 2, "nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Centre wavelength: 980 nm
High index (rough): 3.5
Low index (rough): 3.0
High-index layer thickness: 70.00 nm
Low-index layer thickness: 81.67 nm
Centre photon energy: 1.2651 eV
Index ratio (nH-nL)/(nH+nL): 0.07692
Fractional gap width, formula: 0.09804
Fractional gap width, plane waves: 0.09804
Gap width: 0.1240 eV
Gap width in wavelength: 96.3 nm
Penetration depth, formula: 420.0 nm
Penetration depth, stored energy: 419.9 nm
1/e intensity length: 491.9 nm
Depth if high-index layer first: 490.0 nm
Mirror delay: 9.81 fs
Top mirror pairs: 20
Bottom mirror pairs: 30
Top mirror 1-R: 0.2397 %
Bottom mirror 1-R: 0.0385 %
ln(1/(R1 R2)): 0.002784
Cavity length: 280.0 nm
Effective length with both mirrors: 1120.0 nm
Photon lifetime, formula: 9.392 ps
Photon lifetime, complex resonance: 9.384 ps
x = k d for one 8 nm well: 0.1795
Enhancement, 8 nm at antinode: formula 1.9946, threshold 1.9946
Enhancement, 70 nm at antinode: formula 1.6366, threshold 1.6366
Enhancement, half wave at antinode: formula 1.0000, threshold 1.0000
Enhancement, 8 nm midway to node: formula 1.0000, threshold 1.0000
Enhancement, 60 nm at node: formula 0.2759, threshold 0.2759
Well spacing, centre to centre: 18 nm
Enhancement, three wells: 1.7898
Threshold gain, formula: 324.1 cm^-1
Threshold gain, full structure: 324.1 cm^-1
Threshold gain if enhancement were 1: 580.1 cm^-1
Absorption assumed (rough): 10 cm^-1
Absorption of one mirror: 0.0915 %
Threshold with absorption, formula: 602.4 cm^-1
Threshold with absorption, full: 602.1 cm^-1
Well index tried (rough): 3.6
Threshold with that well index: 319.3 cm^-1
Index slopes (rough), high and low: -5.0e-04, -2.5e-04 nm^-1
Gap width with dispersion: 0.1116 eV
Mirror delay with dispersion: 10.87 fs
Heating: 50 K
dn/dT (rough), high and low: 3.0e-04, 1.5e-04 K^-1
Gain-peak energy slope (rough): -0.4 meV/K
Mode shift on heating, without dispersion: 3.50 nm
Gain-peak shift on heating: 15.74 nm
Aperture radius: 2500 nm
Blue shift from finite aperture, uniform cavity index: 0.90 nm
ALL CHECKS PASSED
```
